# Crossover density in a Gaussian density of states

I want the carrier density at which a disordered layer leaves its dilute regime, in closed form, and I want to know what the mobility does there. I build it up in seven problems and finish with a doped transistor channel.

**Conventions.** The carriers are electrons, and energies are measured from the centre of the density of states

$$g(E)=\frac{N}{s\sqrt{2\pi}}\,e^{-E^2/(2s^2)} .$$

Here $N$ counts one-electron states per volume, each holding at most one electron, and $s$ is the standard deviation. The states are filled independently in thermal equilibrium, so the occupation is $f(E)=1/(1+e^{(E-E_F)/kT})$. I use the dimensionless quantities

$$x=\frac{E}{kT},\qquad \eta=\frac{E_F}{kT},\qquad a=\frac{s}{kT},\qquad \varphi(x)=\frac{e^{-x^2/(2a^2)}}{a\sqrt{2\pi}} .$$

The density is then

$$n(\eta)=N\int_{-\infty}^{\infty}\frac{\varphi(x)}{1+e^{x-\eta}}\,dx .$$

Each $f$ rises with $\eta$, so $n$ is a strictly increasing function of the Fermi level. All integrals below run over the whole real line.

## Problem 1: the dilute limit

*Replace $f$ by the Boltzmann factor $e^{\eta-x}$. Find the density $n_B$ and the mean carrier energy, and bound the relative error in the density.*

**Solution.** I complete the square in the exponent:

$$-\frac{x^2}{2a^2}-x=-\frac{(x+a^2)^2}{2a^2}+\frac{a^2}{2}.$$

Hence $\varphi(x)e^{-x}=e^{a^2/2}\varphi(x+a^2)$. The Boltzmann carriers form a Gaussian of unchanged width, centred at $x=-a^2$. Integration gives

$$n_B=N e^{\eta+a^2/2},\qquad \bar E_B=-a^2kT=-\frac{s^2}{kT}.$$

The mean energy does not depend on the density.

For the error I write $y=e^{\eta-x}$. The Boltzmann factor is $y$ and the Fermi-Dirac factor is $y/(1+y)$. Their difference, $y^2/(1+y)$, is positive and smaller than $y^2$. Since $\int\varphi(x)e^{-2x}dx=e^{2a^2}$,

$$0<n_B-n<N e^{2\eta+2a^2},\qquad 0<1-\frac{n}{n_B}<e^{\eta+3a^2/2}.$$

At fixed $a$ the ratio $n/n_B$ therefore tends to 1 as $\eta\to-\infty$.

## Problem 2: the Fermi level at the dilute mean energy

*Find the Fermi-Dirac density when $E_F=-s^2/(kT)$.*

**Solution.** I keep the full occupation and pull out the Boltzmann factor:

$$\frac{1}{1+e^{x-\eta}}=\frac{e^{\eta-x}}{1+e^{\eta-x}} .$$

The shifted Gaussian of Problem 1 appears again. With $x=-a^2+u$ and $\delta=\eta+a^2$ I get

$$\frac{n}{n_B}=\rho(\delta),\qquad \rho(\delta)=\int\frac{\varphi(u)}{1+e^{\delta-u}}\,du .$$

The variable $\delta$ is the height of the Fermi level above the dilute mean energy, in units of $kT$. The stated condition is $\delta=0$. There the weight is

$$p(u)=\frac{1}{1+e^{-u}},\qquad p(u)+p(-u)=1 .$$

The Gaussian is even, so $u$ and $-u$ have equal weight and the average of $p$ is $1/2$. Also, $n_B=Ne^{-a^2+a^2/2}=Ne^{-a^2/2}$ at this Fermi level. The result is

$$\boxed{\,n_c=\frac N2\,\exp\!\left(-\frac{s^2}{2(kT)^2}\right)=\frac{n_B}{2}\,}$$

It holds for every $s>0$ and $T>0$ under the stated conventions.

The integrand of $\rho$ falls strictly with $\delta$ at each $u$, so $\rho$ equals $1/2$ at no other Fermi level. The condition "half the Boltzmann density at the same Fermi level" and the condition $E_F=-s^2/(kT)$ are equivalent.

## Problem 3: a second route through half filling

*Show that $n(\eta)=e^{\eta+a^2/2}\,n(-a^2-\eta)$, and recover $n_c$ from the half-filled density of states.*

**Solution.** In the definition of $n$ I replace $x$ by $-u$. Since $\varphi$ is even,

$$\frac{n(\eta)}{N}=\int\frac{\varphi(u)}{1+e^{-\eta-u}}\,du=\rho(-\eta).$$

So $\rho$ is itself a filling fraction: $\rho(\delta)=n(-\delta)/N$. I insert this into $n=n_B\,\rho(\eta+a^2)$ and find

$$n(\eta)=e^{\eta+a^2/2}\,n(-a^2-\eta).$$

The relation connects two Fermi levels placed symmetrically about $-a^2/2$. The partner of $\eta=-a^2$ is $\eta=0$, the centre of the Gaussian. There $f(E)+f(-E)=1$, so half the states are filled and $n(0)=N/2$. The relation gives

$$n(-a^2)=e^{-a^2/2}\,\frac N2=n_c .$$

The factor $1/2$ in the crossover density is thus the half filling of the symmetric density of states, carried over by the reflection.

## Problem 4: mean energy and the slope of the density

*Show that at every Fermi level the mean carrier energy is $\bar E=-(s^2/kT)\,d\ln n/d\eta$. Evaluate both sides at the crossover.*

**Solution.** The Gaussian obeys $x\varphi=-a^2\varphi'$. I integrate by parts; the boundary terms vanish because $\varphi$ does:

$$\int x\varphi f\,dx=a^2\int\varphi\,\frac{df}{dx}\,dx .$$

Since $f$ depends on $x-\eta$, $df/dx=-df/d\eta$. The right-hand side is $-(a^2/N)\,dn/d\eta$. Division by $\int\varphi f\,dx=n/N$ and multiplication by $kT$ give

$$\bar E=-\frac{s^2}{kT}\,\frac{d\ln n}{d\eta}.$$

For the crossover I differentiate $\ln n=\ln n_B+\ln\rho$. The first term contributes 1. The second contributes $\rho'(0)/\rho(0)=-2J$, where

$$J=\int\varphi(u)\,p(u)\,[1-p(u)]\,du=\int\frac{\varphi(u)}{4\cosh^2(u/2)}\,du .$$

Therefore, at $n=n_c$,

$$\frac{d\ln n}{d\eta}=1-2J,\qquad \bar E_c=-\frac{s^2}{kT}\,(1-2J).$$

Two bounds on $J$ follow without evaluating the integral. First, $p(1-p)\le 1/4$, with equality at $u=0$ alone, so $0<J<1/4$. Second, $\varphi(u)\le\varphi(0)=1/(a\sqrt{2\pi})$ and $\int p(1-p)\,du=\int p'\,du=1$, so $J<1/(a\sqrt{2\pi})$.

The carriers at the crossover thus sit higher in energy than the dilute ones, by

$$0<\bar E_c-\bar E_B=\frac{2Js^2}{kT}<s\sqrt{\frac{2}{\pi}} .$$

The Fermi level coincides with the dilute mean energy, and the actual mean energy lies above both.

## Problem 5: what the mobility does

*Let transport run through a level $E_t$ with conductivity $\sigma=\sigma_0e^{(E_F-E_t)/kT}$, where $\sigma_0$ and $E_t$ do not depend on the density. Define the mobility by $\mu=\sigma/(qn)$, with $q$ the elementary charge. Find $\mu$ relative to its dilute limit, and its logarithmic slope at $n_c$.*

**Solution.** The conductivity is proportional to $e^\eta$, and so is $n_B$. Their ratio is independent of the Fermi level and defines

$$\mu_0=\frac{\sigma}{qn_B}=\frac{\sigma_0}{qN}\,e^{-E_t/kT-a^2/2}.$$

It follows that

$$\frac{\mu}{\mu_0}=\frac{n_B}{n}=\frac{1}{\rho(\delta)} .$$

By Problem 1 this tends to 1 in the dilute limit, so $\mu_0$ is the dilute mobility. By Problem 2,

$$\mu(n_c)=2\mu_0 .$$

Both $n$ and $1/\rho$ rise strictly with the Fermi level, so $\mu$ rises strictly with $n$. The mobility has doubled at one density, and that density is $n_c$. This gives "onset of density dependence" a definite meaning in this transport model: $n_c$ marks a doubling in a smooth rise.

For the slope I use $\ln\mu=\eta-\ln n+\text{const}$ at fixed temperature:

$$\frac{d\ln\mu}{d\ln n}=\frac{d\eta}{d\ln n}-1 .$$

At the crossover, Problem 4 turns this into

$$m_c=\frac{1}{1-2J}-1=\frac{2J}{1-2J},\qquad 0<m_c<1 .$$

The second bound on $J$ gives, for $a>\sqrt{2/\pi}$,

$$m_c<\frac{\sqrt{2/\pi}}{a-\sqrt{2/\pi}} .$$

So $m_c$ tends to zero as $s/(kT)$ grows: the wider the disorder, the more gradual the rise at the doubling point.

There is also a mirror rule. Replacing $u$ by $-u$ in $\rho(-\delta)$ gives $\rho(\delta)+\rho(-\delta)=1$, that is,

$$\frac{\mu_0}{\mu(\delta)}+\frac{\mu_0}{\mu(-\delta)}=1 .$$

If the mobility is $r\mu_0$ at a height $\delta$ above the crossover Fermi level, it is $\mu_0\,r/(r-1)$ at the same distance below. The density at the lower point is

$$n_-=n_B(-\delta)\,\rho(-\delta)=N e^{-a^2/2-\delta}\left(1-\frac1r\right).$$

## Problem 6: the crossover temperature at fixed density

*A layer holds a fixed density $n<N/2$, with $N$ and $s$ independent of temperature. At which temperature does it sit at the crossover, and on which side is it when colder?*

**Solution.** I set $n_c(T)=n$ and take the logarithm:

$$\frac{s^2}{2(kT)^2}=\ln\frac{N}{2n} .$$

The right-hand side is positive because $n<N/2$. The positive root is

$$T_c=\frac{s}{k\sqrt{2\ln\left(N/2n\right)}} .$$

The crossover density $n_c(T)$ rises strictly with temperature, from zero towards $N/2$. Below $T_c$ it is smaller than $n$, and by Problem 5 the mobility exceeds $2\mu_0(T)$. Above $T_c$ the mobility lies between $\mu_0(T)$ and $2\mu_0(T)$. Here $\mu_0(T)$ is the dilute mobility at the same temperature.

## Problem 7: a doped thin-film transistor channel

*A model disordered oxide channel has a Gaussian density of states of width $s=$ 130 meV and is held at 300 K. Take an assumed state density $N=$ 10²¹ cm$^{-3}$ and an assumed doping that supplies $n_d=$ 10¹⁷ cm$^{-3}$ electrons at every temperature considered and leaves $g(E)$ unchanged. Transport follows the premise of Problem 5. Find the crossover density, locate the doped channel relative to it, and find the mobility enhancement.*

**Solution.** *Crossover.* The disorder parameter is $a=s/(kT)=$ 5.03. The dilute mean energy, and with it the crossover Fermi level, is −654 meV. The boxed formula gives

$$n_c=\frac N2e^{-a^2/2},$$

which is 1.61 × 10¹⁵ cm$^{-3}$, or one electron per 6.20 × 10⁵ states.

The integral of Problem 4 is $J=$ 0.0748. The mean carrier energy at the crossover is then −556 meV, which is 97.7 meV above the dilute mean. The logarithmic slope of the mobility is $m_c=$ 0.176.

*Doped channel.* The doping exceeds $n_c$ by a factor of 62.0, so the Fermi level lies above the dilute mean energy. Its height follows from

$$\frac{n_d}{N}=e^{\delta-a^2/2}\rho(\delta).$$

I solve this numerically and obtain $\delta=$ 5.25. The Fermi level is at −518 meV. The mobility enhancement is

$$r=\frac{\mu}{\mu_0}=\frac{N}{n_d}\,e^{\delta-a^2/2},$$

with the value 6.14. A dilute-limit mobility would underestimate the model channel's conductivity at this density by that factor.

*How gradual the rise is.* The mirror rule supplies a second point without another root search. At the density $n_-=$ 1.42 × 10¹³ cm$^{-3}$ the mobility is 1.19 times $\mu_0$. Between $n_-$ and $n_d$ the density grows by a factor of 7040, while the mobility grows by a factor of 5.14.

*Temperature.* With the doping fixed, Problem 6 gives $T_c=$ 366 K. Repeating the calculation at other temperatures gives:

| $T$ (K) | $n_c$ (cm$^{-3}$) | $n_d/n_c$ | $\mu/\mu_0(T)$ |
|---:|---:|---:|---:|
| 250 | 6.19 × 10¹² | 1.61 × 10⁴ | 48.9 |
| 300 | 1.61 × 10¹⁵ | 62.0 | 6.14 |
| 350 | 4.62 × 10¹⁶ | 2.16 | 2.38 |
| 400 | 4.08 × 10¹⁷ | 0.245 | 1.52 |

The first three rows lie below $T_c$ and have enhancements above 2. The last row lies above $T_c$ and has an enhancement below 2. In this model the same doped channel passes from the density-enhanced side to the dilute side on heating, and $n_d=n_c(T)$ marks the passage.